Normalisation and orthogonality with eliminated bands: how a PbTe/PbEuTe level responds to small changes

QUESTION

A PbTe well of width L = 10 nm lies between thick PbEuTe barriers. By how much, and in which direction, does its lowest conduction level E₁ move if one condition is changed?

(a) The valence edges of well and barriers rise by δ = 5 meV.
(b) The conduction edges of well and barriers rise by δ.
(c) The well becomes 0.2 nm wider.
(d) The interband velocity P grows by 2 percent.
(e) In the barriers alone, the conduction edge rises by δ and the valence edge falls by δ.

Predict the sign first, then the size.

Model. Two bands are kept, and the in-plane wave vector is zero. With k_z = −i d/dz the envelopes obey

E_c F_c + ħP k_z F_v = E F_c
ħP k_z F_c + E_v F_v = E F_v.

The PbTe gap is 2Δ = 0.19 eV (compiled low-temperature value, arXiv:2302.06325). Assumed are a barrier gap 2Δ′ = 0.6 eV, aligned midgaps, and P = 5 × 10⁵ m/s in both materials. Energies count from midgap, so the edges are ±Δ in the well and ±Δ′ in the barriers.

MARGIN COMMENTS

1. Beside "F_v = ħP k_z F_c/(E − E_v)"

The second line gives this directly, provided E lies above E_v in every layer. With k_z written out, F_v = −iħP F_c′/(E − E_v). For a real F_c the valence envelope is imaginary, and the phase drops out of |F_v|². Eliminating F_v removes it from the equation but not from the state. The norm is therefore

N = ∫ [ |F_c|² + ħ²P²|F_c′|²/(E − E_v)² ] dz.

2. Beside "the equation for F_c alone"

The eliminated equation is K(E)F_c = E F_c, with

K(E) = E_c + ħP k_z (E − E_v)⁻¹ ħP k_z.

It yields the same norm. Let E_c change by δE_c(z) and take the scalar product with F_c. Since K is Hermitian for real E, the change of F_c drops out:

∫ δE_c |F_c|² dz + δE ∫ F_c* (∂K/∂E) F_c dz = δE ∫ |F_c|² dz.

Here ∂K/∂E = −ħP k_z (E − E_v)⁻² ħP k_z. Moved to the right, this term supplies the second part of N, and δE = ∫ δE_c |F_c|² dz / N.

3. Beside "first-order shift"

With both components kept, the Hamiltonian is Hermitian and independent of E. On each side of the well the decaying solution is unique up to a factor, so bound levels are nondegenerate, and

δE = ∫ ( δE_c |F_c|² + δE_v |F_v|² ) dz / N.

This line answers (a), (b), (c) and (e).

4. Beside "match at the walls"

F_c and F_v are continuous. Hence F_c′/(E − E_v) is continuous, while F_c′ itself jumps with E_v. For even F_c, take F_c = cos kz in the well and cos(kL/2) exp[−κ(|z| − L/2)] outside. Define

well: ħPk = √[(E − E_c)(E − E_v)], r² = (E − E_c)/(E − E_v)
barrier: ħPκ = √[(E_c − E)(E − E_v)], s² = (E_c − E)/(E − E_v).

Then |F_v| = r|sin kz| inside and s|F_c| outside, and the level condition is r tan(kL/2) = s. Its lowest solution lies 24.3 meV above the PbTe conduction edge.

5. Beside "valence weight"

The two parts of N are

A_c = L/2 + sin(kL)/(2k) + cos²(kL/2)/κ
A_v = r²[L/2 − sin(kL)/(2k)] + s² cos²(kL/2)/κ.

The level has valence weight w = A_v/(A_c + A_v) = 6.14 percent.

A bulk wave has |F_v|²/|F_c|² = (E − E_c)/(E − E_v), hence the weight (E − E_c)/(2E − E_c − E_v). At the same energy in PbTe this is 10.2 percent. The two differ because the level is a standing wave with tails. Here kL < π, so sin(kL) is positive and shifts weight inside the well from F_v to F_c. The tails are richer in F_v, since s > r, but they do not make up the difference.

6. Changes (a) and (b): shifted edges

Reasoning. The level contains some F_v, so it follows a rising valence edge upwards, by the fraction w of the shift. It follows the conduction edge by the fraction 1 − w. If both edges rise together, the fractions add to 1, as they must for a constant potential.

Calculation. (a) gives wδ = +0.307 meV and (b) gives (1 − w)δ = +4.69 meV. Had F_v been forgotten, (a) would have given zero.

7. Change (c): a wider well

Reasoning. Each wall moves outwards by dL/2. In the converted layers the conduction edge falls by Δ′ − Δ and the valence edge rises by the same amount. The two effects compete, but at the wall |F_v|² = s²|F_c|² with s < 1. The conduction part wins and the level falls.

Calculation.

dE₁/dL = −(Δ′ − Δ)(1 − s²) cos²(kL/2)/N = −3.21 meV/nm,

so the shift is −0.643 meV. With F_v dropped from both the numerator and N, the slope would come out as −6.02 meV/nm, which is too steep.

8. Change (d): a larger velocity

Reasoning. Put z = Pu. Then P k_z becomes −i d/du, and P survives only in the scaled width L/P. Raising P therefore acts like narrowing the well, and the level rises.

Calculation. To first order the shift is −L(dE₁/dL)(δP/P) = +0.643 meV. This is opposite to (c), because the fractional changes are equal. Made together, (c) and (d) leave L/P and the level unchanged.

9. Change (e): a wider barrier gap

Reasoning. Only the tails feel this change. Their F_c part pushes the level up and their F_v part pulls it down. Since s < 1, the level rises.

Calculation. The shift is δ(1 − s²) cos²(kL/2)/(κN) = +0.0937 meV.

10. Beside "levels are orthogonal"

Orthogonality holds for the pair (F_c, F_v):

∫ ( F_c1* F_c2 + F_v1* F_v2 ) dz = 0 for E₁ ≠ E₂.

The F_c alone solve equations with different operators, K(E₁) and K(E₂), and need not be orthogonal. For the two lowest even conduction levels, each normalised with N, the F_c overlap has magnitude 0.0491. The F_v overlap is equal and opposite.

This too is a matter of response. A constant potential must not mix levels, and it does not, because the two overlaps cancel. Change (a) acts on F_v alone and does mix them, with a matrix element of magnitude 0.246 meV. Divided by the spacing of 133 meV, it gives a first-order admixture amplitude of 0.00185.

CHECK

For each change the level condition of comment 4 was solved again with the altered parameters. Shifts of E₁ in meV:

change | first order | solved again
(a) valence edges up | 0.307 | 0.311
(b) conduction edges up | 4.69 | 4.70
(c) wider well | −0.643 | −0.630
(d) larger P | 0.643 | 0.643
(e) wider barrier gap | 0.0937 | 0.0920

All five signs agree with the reasoning. The sizes belong to the model with its assumed barrier gap, band alignment and velocity.